\section*{Thermal correlation function of a harmonic vibronic band}

\subsection*{Premises and result}

A molecule has two electronic states, $g$ and $e$, whose Born--Oppenheimer surfaces are harmonic in $N$ vibrational coordinates. The mass-weighted normal coordinates $x$ of $g$ and $x'$ of $e$ are related by
\begin{equation}
x'=Jx+K ,
\end{equation}
with a real orthogonal matrix $J$ (the Duschinsky rotation) and a real vector $K$ (the displacement). The positive frequencies form the diagonal matrices $\omega_g$ and $\omega_e$; their difference is the distortion. Functions of these matrices are taken mode by mode. Since $J$ is orthogonal, both sets of coordinates have the same volume element and Laplacian, and the vibrational Hamiltonians are
\begin{equation}
H_g=\tfrac12\left(-\hbar^2\nabla^2+x^T\omega_g^2x\right),\qquad
H_e=\tfrac12\left(-\hbar^2\nabla^2+x'^T\omega_e^2x'\right).
\end{equation}
Each is measured from its own minimum, and the minimum of $e$ lies $\hbar\omega_{\rm ad}$ above that of $g$. Their eigenstates are $|n\rangle$ and $|m'\rangle$, with energies $\epsilon_n$ and $\epsilon'_m$, where $n$ and $m$ are lists of $N$ quantum numbers.

Rotation of the molecule as a whole is left out, and the transition dipole is constant (Condon approximation). The molecule starts in thermal equilibrium in $g$, with $\beta=1/k_BT$, $Z={\rm Tr}\,e^{-\beta H_g}$ and populations $\rho_n=e^{-\beta\epsilon_n}/Z$. By the golden rule the absorption cross section is proportional to $\omega L(\omega)$, with the line shape of unit area
\begin{equation}\label{L}
L(\omega)=\sum_{n,m}\rho_n|\langle m'|n\rangle|^2\,
\delta\!\left(\omega-\omega_{\rm ad}-\frac{\epsilon'_m-\epsilon_n}{\hbar}\right).
\end{equation}

\textbf{Result.} Put $\tau_e=t$ and $\tau_g=-t-i\hbar\beta$, and define for $s=g,e$
\begin{equation}
a_s=\frac{\omega_s}{\sin\omega_s\tau_s},\qquad
b_s=\frac{\omega_s}{\tan\omega_s\tau_s},
\end{equation}
\begin{equation}
A=a_g+J^Ta_eJ,\qquad B=b_g+J^Tb_eJ,\qquad E=b_e-a_e,
\end{equation}
\begin{equation}
W=\begin{pmatrix}B&-A\\-A&B\end{pmatrix},\qquad
F=\begin{pmatrix}J^TEK\\J^TEK\end{pmatrix}.
\end{equation}
Then
\begin{equation}\label{FT}
L(\omega)=\frac1{2\pi}\int_{-\infty}^{\infty}dt\,e^{i(\omega-\omega_{\rm ad})t}\,C(t),
\end{equation}
\begin{equation}\label{C}
C(t)=\frac1Z\sqrt{\frac{\det a_g\det a_e}{\det W}}\,
\exp\left\{\frac i\hbar\left[K^TEK-\tfrac12F^TW^{-1}F\right]\right\}.
\end{equation}
The sign of the root is fixed in Problem 5. At times where some $\sin\omega_{ek}t$ vanishes, \eqref{C} is to be read as a limit. One value of $C$ takes of the order of $N^3$ operations.

\subsection*{Problem 1. From the sum over lines to a trace}

Show that \eqref{FT} holds with
\begin{equation}\label{tr}
C(t)=Z^{-1}\,{\rm Tr}\left[e^{-i\tau_gH_g/\hbar}\,e^{-i\tau_eH_e/\hbar}\right]
=e^{-i\omega_zt}\rho_0\,G(u_g,u_e).
\end{equation}
Here $u_s=e^{-i\omega_s\tau_s}$, $\hbar\omega_z=\frac\hbar2\,{\rm tr}(\omega_e-\omega_g)$ is the change of zero-point energy, $\rho_0$ is the population of the lowest level, and
\begin{equation}\label{G}
G=\sum_{n,m}|\langle m'|n\rangle|^2\prod_ku_{gk}^{n_k}u_{ek}^{m_k}.
\end{equation}

\textbf{Solution.} Write each delta function in \eqref{L} as $\delta(\Omega)=(2\pi)^{-1}\int e^{i\Omega t}dt$. This gives \eqref{FT} with
\begin{equation}
C(t)=\sum_{n,m}\rho_n|\langle m'|n\rangle|^2e^{-i(\epsilon'_m-\epsilon_n)t/\hbar}.
\end{equation}
Because $e^{-i\tau_g\epsilon_n/\hbar}=e^{-\beta\epsilon_n}e^{i\epsilon_nt/\hbar}$, this sum is the trace in \eqref{tr}. With $v_k=e^{-\beta\hbar\omega_{gk}}$, geometric series give
\begin{equation}
Z=\prod_k\frac{v_k^{1/2}}{1-v_k},\qquad
\rho_0=\prod_k(1-v_k),\qquad \rho_n=\rho_0\prod_kv_k^{n_k}.
\end{equation}
Inserting the oscillator energies and $u_{gk}=v_ke^{i\omega_{gk}t}$ yields the second form.

Completeness gives $\sum_m|\langle m'|n\rangle|^2=1$. The series \eqref{G} therefore converges absolutely for $|u_{gk}|<1$ and $|u_{ek}|\le1$, uniformly in $u_e$, and is continuous there. It also follows that $C(0)=1$, $|C(t)|\le1$ and $C(-t)=C(t)^*$.

\subsection*{Problem 2. One oscillator at complex time}

For one mode of frequency $\omega$ and Hamiltonian $H$, with ${\rm Im}\,\tau<0$ and $u=e^{-i\omega\tau}$, show that
\begin{equation}\label{ker}
\langle x|e^{-i\tau H/\hbar}|y\rangle=\sqrt{\frac{a}{2\pi i\hbar}}\,
\exp\left\{\frac i\hbar\left[\frac b2(x^2+y^2)-axy\right]\right\},
\end{equation}
where the root stands for $e^{-i\omega\tau/2}(\omega/\pi\hbar)^{1/2}(1-u^2)^{-1/2}$, with the principal value of the last factor. Show also that $b-a=ip$ and $b+a=iq$, where $p$ and $q$ have positive real parts.

\textbf{Solution.} The eigenfunctions are $(\omega/\pi\hbar)^{1/4}(2^nn!)^{-1/2}h_n(\xi)e^{-\xi^2/2}$, with the Hermite polynomials $h_n$ and $\xi=x\sqrt{\omega/\hbar}$. Put $\eta=y\sqrt{\omega/\hbar}$. Mehler's formula, valid for $|u|<1$, reads
\begin{equation}
\sum_{n=0}^\infty\frac{u^nh_n(\xi)h_n(\eta)}{2^nn!}
=\frac1{\sqrt{1-u^2}}\exp\frac{2u\xi\eta-u^2(\xi^2+\eta^2)}{1-u^2}.
\end{equation}
The kernel is the sum over eigenfunction products weighted by $e^{-i\omega\tau/2}u^n$. It has the stated prefactor and the exponent $[4u\xi\eta-(1+u^2)(\xi^2+\eta^2)]/[2(1-u^2)]$. Writing sine and tangent through $u$ gives
\begin{equation}
a=\frac{2i\omega u}{1-u^2},\qquad b=i\omega\,\frac{1+u^2}{1-u^2}.
\end{equation}
Hence the exponent is that of \eqref{ker}, and the square of the prefactor is $a/2\pi i\hbar$. Difference and sum give
\begin{equation}
p=\omega\,\frac{1-u}{1+u}=i\omega\tan\frac{\omega\tau}2,\qquad
q=\omega\,\frac{1+u}{1-u}=\frac{\omega^2}p .
\end{equation}
Their real parts are $\omega(1-|u|^2)/|1\pm u|^2$. These are positive for $|u|<1$ and vanish for real $\tau$ with $u^2\ne1$.

\subsection*{Problem 3. A complex Gaussian integral}

Let $M$ be a complex symmetric $l\times l$ matrix with positive definite real part, and $f$ a complex vector. Show that
\begin{equation}\label{gauss}
\int d^lz\,e^{-(z^TMz/2+f^Tz)/\hbar}
=\frac{(2\pi\hbar)^{l/2}}{(\det M)^{1/2}}\,e^{f^TM^{-1}f/2\hbar},
\end{equation}
where $(\det M)^{1/2}$ is the product of the principal roots of the pivots $d_k$ in Gaussian elimination without row exchanges.

\textbf{Solution.} The first pivot $d_1=M_{11}$ has a positive real part. Integration over $z_1$ gives the principal root $(2\pi\hbar/d_1)^{1/2}$ and replaces the exponent by its stationary value in $z_1$. The remaining variables have the symmetric matrix $M'_{jk}=M_{jk}-M_{j1}M_{1k}/d_1$, with $j,k\ge2$.

Extend any nonzero complex vector $\zeta'$ by a first component to a vector $\zeta$ with $(M\zeta)_1=0$. Then $\zeta'^\dagger M'\zeta'=\zeta^\dagger M\zeta$, whose real part is positive. So ${\rm Re}\,M'$ is positive definite and the step can be repeated. After $l$ steps the pivots multiply to $\det M$, and the exponent has its stationary value, taken at $z=-M^{-1}f$. This is \eqref{gauss}.

\subsection*{Problem 4. The closed form}

Evaluate the trace \eqref{tr} and obtain \eqref{C}.

\textbf{Solution.} First let both $\tau_g$ and $\tau_e$ have negative imaginary parts. In its own normal coordinates each propagator is a product of $N$ kernels \eqref{ker}. The trace is the integral over $x$ and $y$ of the kernel of $g$ at $(x,y)$ times the kernel of $e$ at $(Jy+K,Jx+K)$. Apart from the factor $i/\hbar$, the exponent is
\begin{equation}
\begin{split}
&\tfrac12x^Tb_gx+\tfrac12y^Tb_gy-x^Ta_gy-(Jx+K)^Ta_e(Jy+K)\\
&\quad+\tfrac12(Jx+K)^Tb_e(Jx+K)+\tfrac12(Jy+K)^Tb_e(Jy+K).
\end{split}
\end{equation}
The quadratic terms are $\frac12x^TBx+\frac12y^TBy-x^TAy$, the linear terms are $K^TEJ(x+y)$, and the constant is $K^TEK$. With $z=(x,y)$ their sum is $\frac12z^TWz+F^Tz+K^TEK$.

The orthogonal change to $x_\pm=(x\pm y)/\sqrt2$ turns $W$ into two diagonal blocks, $B-A=iP$ and $B+A=iQ$, where
\begin{equation}\label{PQ}
P=p_g+J^Tp_eJ,\qquad Q=q_g+J^Tq_eJ .
\end{equation}
By Problem 2 both have positive definite real parts, and so does $-iW$. Equation \eqref{gauss} with $M=-iW$, $f=-iF$ and $l=2N$ gives the factor
\begin{equation}
(2\pi\hbar)^N[\det(-iW)]^{-1/2}\exp\left(-\frac{i}{2\hbar}F^TW^{-1}F\right).
\end{equation}
The kernels supply $(2\pi\hbar)^{-N}[\det(-ia_g)\det(-ia_e)]^{1/2}$. The powers of $2\pi\hbar$ cancel, as do the factors $(-i)^{2N}$ under the roots. Division by $Z$ leaves \eqref{C}.

Now let $\tau_e$ approach a real $t$ with all $u_{ek}^2\ne1$. The real parts of $P$ and $Q$ stay positive definite through $p_g$ and $q_g$, so the formula is continuous in this limit. The trace is continuous by Problem 1, which also supplies the values at the excluded times.

\subsection*{Problem 5. Sign of the root and cost}

Show that \eqref{C} is equivalent to $C=e^{-i\omega_zt}\rho_0G$ with
\begin{equation}\label{red}
G=\frac{e^{-\Phi}}{(\det P)^{1/2}(\det Q)^{1/2}}
\prod_k\frac{2(\omega_{gk}\omega_{ek})^{1/2}}{(1-u_{gk}^2)^{1/2}(1-u_{ek}^2)^{1/2}},
\end{equation}
\begin{equation}\label{Phi}
\Phi=\frac1\hbar K^Tp_eJP^{-1}p_gJ^TK .
\end{equation}
Roots of numbers are principal, and roots of determinants are those of Problem 3. Count the operations.

\textbf{Solution.} Since $E=ip_e$, the full exponent of Problem 4 in the variables $x_\pm$ is
\begin{equation}
-\frac1\hbar\left[\tfrac12x_+^TPx_++\tfrac12x_-^TQx_-+\sqrt2\,K^Tp_eJx_++K^Tp_eK\right].
\end{equation}
Apply \eqref{gauss} to $x_+$ with $f=\sqrt2J^Tp_eK$ and to $x_-$ with $f=0$. The resulting exponent is $-\Phi$, with
\begin{equation}
\hbar\Phi=K^T\left(p_e-p_eJP^{-1}J^Tp_e\right)K .
\end{equation}
Substituting $J^Tp_e=(P-p_g)J^T$ gives \eqref{Phi}. The factors $e^{-i\omega\tau/2}$ of the kernels are the zero-point factors by which the trace differs from $G$. The rest of their prefactors, multiplied by $(2\pi\hbar)^N$, is the product in \eqref{red}. Each root now has a definite value, so the sign at one time is found without reference to other times.

Forming $P$ and $Q$ takes two matrix products, and the pivots take two eliminations, each of order $N^3$. The vector $P^{-1}p_gJ^TK$ then follows by substitution in order $N^2$. The count is independent of the temperature and of the number of lines in \eqref{L}.

\subsection*{Problem 6. Three special cases}

Find (a) the Franck--Condon factor of the 0--0 line, (b) $C$ for one displaced mode without distortion, and (c) $G$ for one distorted mode without displacement.

\textbf{Solution.} (a) Equation \eqref{red} was derived for arbitrary $\tau_g,\tau_e$ in the lower half plane. Sending both imaginary parts to $-\infty$ makes all $u$ vanish and leaves the first term of \eqref{G}. Then $p_s=q_s=\omega_s$ and $P=Q=P_0=\omega_g+J^T\omega_eJ$, so
\begin{equation}\label{00}
|\langle0'|0\rangle|^2=\frac{2^N\sqrt{\det\omega_g\det\omega_e}}{\det P_0}
\exp\left(-\frac1\hbar K^T\omega_eJP_0^{-1}\omega_gJ^TK\right).
\end{equation}

(b) For $N=J=1$ and $\omega_g=\omega_e=\omega$ one has $u_gu_e=v$ and
\begin{equation}
P=\frac{2\omega(1-v)}{(1+u_g)(1+u_e)},\qquad
Q=\frac{2\omega(1-v)}{(1-u_g)(1-u_e)}.
\end{equation}
Thus $\Phi=S(1-u_g)(1-u_e)/(1-v)$, with the Huang--Rhys factor $S=\omega K^2/2\hbar$. The prefactor of $e^{-\Phi}$ in $C$ has the square 1, is continuous, and equals 1 at $t=0$. With $\bar n=v/(1-v)$,
\begin{equation}
C(t)=\exp\left\{-S\left[(\bar n+1)(1-e^{-i\omega t})+\bar n(1-e^{i\omega t})\right]\right\}.
\end{equation}
As $T\to0$, expansion in $e^{-i\omega t}$ gives the Poisson weights $e^{-S}S^m/m!$.

(c) For $K=0$ the exponent vanishes. Multiplying out gives
\begin{equation}
PQ(1-u_g^2)(1-u_e^2)=(\omega_e+\omega_g)^2(1-u_gu_e)^2-(\omega_e-\omega_g)^2(u_g-u_e)^2 .
\end{equation}
With $r=(\omega_e-\omega_g)/(\omega_e+\omega_g)$ and the root continued from $G(0,0)>0$,
\begin{equation}
G=\left[\frac{1-r^2}{(1-u_gu_e)^2-r^2(u_g-u_e)^2}\right]^{1/2}.
\end{equation}
This is unchanged when both $u$ change sign, so lines with odd $m-n$ vanish. At $u_g=0$ the binomial series gives the line $0\to2j$ the weight $\sqrt{1-r^2}\binom{2j}{j}(r/2)^{2j}$.

\subsection*{Problem 7. Mean and width of the band}

Let $\Delta=\omega-\omega_{\rm ad}-\omega_z$ be the detuning from the 0--0 line. Show that its mean and variance over $L$ are
\begin{equation}\label{mom}
\begin{split}
\hbar\bar\Delta&=\lambda+\tfrac12{\rm tr}(D\Sigma)-\hbar\omega_z,\\
\hbar^2\,{\rm var}\,\Delta&=\gamma^T\Sigma\gamma+\tfrac12{\rm tr}(D\Sigma D\Sigma),
\end{split}
\end{equation}
where $\lambda=\frac12K^T\omega_e^2K$, $\gamma=J^T\omega_e^2K$, $D=J^T\omega_e^2J-\omega_g^2$ and $\Sigma=(\hbar/2\omega_g)\coth(\beta\hbar\omega_g/2)$.

\textbf{Solution.} The kinetic energies cancel in
\begin{equation}
U=H_e-H_g=\lambda+\gamma^Tx+\tfrac12x^TDx .
\end{equation}
Denote the thermal average in $g$ by angle brackets. Differentiating \eqref{tr} gives $i\hbar C'(0)=\langle U\rangle$ and $-\hbar^2C''(0)=\langle H_g^2-2H_gH_e+H_e^2\rangle$. The latter equals $\langle U^2\rangle$, because $H_g$ commutes with the density operator. By \eqref{FT} these are the mean and mean square of $\hbar(\omega-\omega_{\rm ad})$.

The kernel \eqref{ker} at $y=x$ and $\tau=-i\hbar\beta$ is proportional to $e^{-px^2/\hbar}$, with $p=\omega\tanh(\beta\hbar\omega/2)$. So $x$ is Gaussian with zero mean and covariance $\Sigma$. Odd moments vanish, and Wick's theorem gives $x^TDx$ the mean ${\rm tr}(D\Sigma)$ and the variance $2\,{\rm tr}(D\Sigma D\Sigma)$. This proves \eqref{mom}.

\subsection*{Problem 8. The spectrum from discrete times}

Let $L_\sigma(\Delta)$ be the line shape convolved with a Gaussian of unit area and standard deviation $\sigma$. With $t_j=jt_s$, define
\begin{equation}\label{sum}
\tilde L(\Delta)=\frac{t_s}\pi\left[\frac12+{\rm Re}\sum_{j=1}^{n_s}
e^{i\Delta t_j-\sigma^2t_j^2/2}\rho_0G(t_j)\right].
\end{equation}
Show that it differs from $\sum_lL_\sigma(\Delta+2\pi l/t_s)$, summed over all integers $l$, by at most $\varepsilon/(\sigma\sqrt{2\pi})$, where $\varepsilon={\rm erfc}(\sigma n_st_s/\sqrt2)$.

\textbf{Solution.} The convolution multiplies the integrand of \eqref{FT} by $e^{-\sigma^2t^2/2}$. By Poisson's summation formula, replacing the integral by $t_s$ times the sum over all $t_j$ gives the periodic repetition of $L_\sigma$. The relations $C(0)=1$ and $C(-t)=C(t)^*$ fold that sum into \eqref{sum} with $n_s=\infty$. Since $|C|\le1$, the terms beyond $n_s$ contribute at most
\begin{equation}
\frac1\pi\int_{n_st_s}^\infty e^{-\sigma^2t^2/2}dt=\frac{\varepsilon}{\sigma\sqrt{2\pi}} .
\end{equation}
The same $n_s$ values of $G$, obtained in order $n_sN^3$ operations, serve for every detuning.

\subsection*{Problem 9. A model of pentacene absorption}

A model takes from pentacene its number of modes, $N=102$. All its other parameters are assumed, and the results are those of the model. The modes form pairs, each with its own block of $J$,
\begin{equation}
J=\begin{pmatrix}\cos\theta&-\sin\theta\\ \sin\theta&\cos\theta\end{pmatrix},\qquad
K_k=+\sqrt{2\hbar S_k/\omega_{ek}}\quad(k=1,2).
\end{equation}
The pairs fall into three families with the following assumed values. Frequencies are quoted as wavenumbers $\omega/2\pi c$ in cm$^{-1}$, and angles in radians.

\begin{center}
\begin{tabular}{cccccc}
Family & Pairs & $\omega_{g1},\omega_{g2}$ & $\omega_{e1},\omega_{e2}$ & $S_1,S_2$ & $\theta$\\ \hline
I & 1 & 1400, 1200 & 1350, 1150 & 0.40, 0.20 & 0.3\\
II & 10 & 500, 200 & 480, 190 & 0.01, 0.02 & 0.15\\
III & 40 & 1600, 800 & 1580, 790 & 0, 0 & 0.05
\end{tabular}
\end{center}

At $T=300$ K, find the weight of the 0--0 line, the mean and width of the band, and the spectrum for $\sigma=250$ cm$^{-1}$. Compare with the model in which all $\theta$ are zero and $K$ is unchanged.

\textbf{Solution.} A full matrix $J$ of this size would take of the order of $N^3=1.06 \times 10^{6}$ operations per time step. Here $P$ and $Q$ are block diagonal, so $G$ is a product of one factor \eqref{red} per pair. For a pair, \eqref{PQ} gives
\begin{equation}
\begin{split}
\det P={}&p_{g1}p_{g2}+p_{e1}p_{e2}+(p_{g1}p_{e2}+p_{g2}p_{e1})\cos^2\theta\\
&+(p_{g1}p_{e1}+p_{g2}p_{e2})\sin^2\theta ,
\end{split}
\end{equation}
and $\det Q$ is the same with $q$ for $p$. Each determinant has two pivots with arguments between $-\pi/2$ and $\pi/2$, so its root is the principal root. The adjugate is linear for $2\times2$ matrices, whence $X(X+Y)^{-1}Y=(X\det Y+Y\det X)/\det(X+Y)$. With $X=p_e$ and $Y=Jp_gJ^T$, \eqref{Phi} becomes
\begin{equation}
\hbar\Phi=\frac{K^Tp_eK\,\det p_g+K^TJp_gJ^TK\,\det p_e}{\det P}.
\end{equation}

The zero-point shift is $\omega_z=-800$ cm$^{-1}$, and $\rho_0=0.00126$. The factors \eqref{00} of the pairs multiply, and their moments \eqref{mom} add:

\begin{center}
\begin{tabular}{lcc}
 & With rotation & $\theta=0$\\ \hline
$|\langle0'|0\rangle|^2$ & 0.360 & 0.396\\
$\bar\Delta$ (cm$^{-1}$) & 903 & 774\\
$\sqrt{{\rm var}\,\Delta}$ (cm$^{-1}$) & 1053 & 1010
\end{tabular}
\end{center}

The 0--0 line of the rotated model thus has the weight $\rho_0|\langle0'|0\rangle|^2=4.52 \times 10^{-4}$. By \eqref{mom}, rotating one pair changes $\hbar\bar\Delta$ by
\begin{equation}
\tfrac12(\omega_{e1}^2-\omega_{e2}^2)(\Sigma_{22}-\Sigma_{11})\sin^2\theta .
\end{equation}
This is positive in each family, because $\Sigma$ falls with frequency and mode 1 is the higher mode in both states.

For the spectrum take $n_s=32$ steps of $t_s=3$ fs. Then $\varepsilon=6.2 \times 10^{-6}$, and the periodic images are $11119$ cm$^{-1}$ apart, which is 10.6 standard deviations of the rotated band. The table gives \eqref{sum} as the fraction of the band area per $1000$ cm$^{-1}$.

\begin{center}
\begin{tabular}{rcc}
$\Delta$ (cm$^{-1}$) & With rotation & $\theta=0$\\ \hline
$-650$ & 0.063 & 0.076\\
$0$ & 0.595 & 0.691\\
$650$ & 0.213 & 0.156\\
$1300$ & 0.385 & 0.412\\
$1950$ & 0.123 & 0.081\\
$2600$ & 0.118 & 0.117\\
$3250$ & 0.036 & 0.022
\end{tabular}
\end{center}

Rotation lowers the spectrum at the origin and raises it at $650$ cm$^{-1}$, between the origin and the one-quantum lines of family I. In the rotated model the 0--0 line, whose height is its weight divided by $\sigma\sqrt{2\pi}$, supplies 0.12\% of the value at $\Delta=0$. The remainder comes from the other lines of \eqref{L}, all of which are contained in \eqref{C}.